# Why fast holes triple the diffusivity of doubly charged cation vacancies: a numerical check

```python
"""Ambipolar diffusion of doubly charged cation vacancies in an oxide scale.

Result under test: with local neutrality p = 2c and zero net current,
    D_eff = 3 D_v D_h / (D_h + 2 D_v)  ->  3 D_v  for fast holes,
caused by E = (kT/e) (D_h - D_v)/(D_h + 2 D_v) d(ln c)/dx.
c, p: vacancy and hole concentrations; D_v, D_h: their diffusivities.
x runs from metal (0) to gas (L). For vacancy charge -z the factor is 1+z.
Scaled problem: x in L, concentrations in c(gas), field f = eEL/kT,
flux j in D_v c(gas)/L, and r = D_h/D_v.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_bvp, quad
from scipy.optimize import brentq


def solve_scale(r, z, coupling, c_metal):
    """Steady Poisson-Nernst-Planck solution; initial guess has no field."""
    def equations(x, y, par):
        c, p, f = y
        j = par[0]
        return np.vstack((-z * c * f - j,
                          p * f - z * j / r,
                          coupling * (p - z * c)))

    def boundaries(left, right, par):
        return np.array([left[0] - c_metal, right[0] - 1.0,
                         left[1] - z * c_metal, right[1] - z])

    x = 0.5 * (1 - np.cos(np.linspace(0, np.pi, 401)))
    c = c_metal + (1 - c_metal) * x
    guess = np.vstack((c, z * c, np.zeros_like(x)))
    sol = solve_bvp(equations, boundaries, x, guess, p=[-(1 - c_metal)],
                    tol=1e-6, max_nodes=50000)
    assert sol.success, sol.message
    return sol


def ambipolar_factor(r, z=2):
    return (1 + z) * r / (r + z)


# Illustrative inputs for a cation-deficient monoxide scale
temperature = 1273.0          # K
thickness_nm = 2000.0
site_density = 5e22           # cation sites per cm3
x_gas = 1e-5                  # vacancy site fraction at the gas side
D_v = 1e-8                    # cm2/s
hole_mobility = 0.3           # cm2/(V s)
eps_r = 12.0
cation_distance_nm = 0.3
P_gas, P_metal = 0.1, 1e-7    # Torr
gap_eV = 3.5
boundary_width_nm, grain_nm = 1.0, 1000.0

kT_V = const.k * temperature / const.e
D_h = hole_mobility * kT_V
ratio = D_h / D_v
L_cm = thickness_nm * 1e-7
c_gas = site_density * x_gas


# Defect equilibrium c p^2 proportional to sqrt(P), solved with p = 2c
def scaled_vacancies(log_P):
    right_side = 4 * np.exp(0.5 * (log_P - np.log(P_gas)))
    return brentq(lambda c: c * (2 * c)**2 - right_side, 0, 2, xtol=1e-14)


c_m = scaled_vacancies(np.log(P_metal))
slope = 1 - c_m
exponent = np.log(1 / c_m) / np.log(P_gas / P_metal)
assert abs(exponent - 1 / 6) < 1e-8

# Electrostatic lengths
bjerrum_nm = (const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r
              * const.k * temperature)) * 1e9
c_gas_nm3 = c_gas * 1e-21
debye_gas = 1 / np.sqrt(4 * np.pi * bjerrum_nm * 6 * c_gas_nm3)
debye_metal = debye_gas / np.sqrt(c_m)
coupling = 4 * np.pi * bjerrum_nm * c_gas_nm3 * thickness_nm**2

# Full steady solution for the example
example = solve_scale(ratio, 2, coupling, c_m)
j_example = example.p[0]
factor_full = -j_example / slope
assert abs(factor_full - ambipolar_factor(ratio)) < 0.01
c_mid, p_mid, f_mid = example.sol(0.5)
drift_share = 2 * c_mid * f_mid / (-j_example)
assert abs(drift_share - 2 / 3) < 0.005
assert abs(f_mid / (slope / (c_m + 0.5 * slope)) - 1) < 0.01
xs = np.linspace(0, 1, 20001)
c_x, p_x, f_x = example.sol(xs)
drop_scaled = np.sum((f_x[1:] + f_x[:-1]) * np.diff(xs)) / 2
assert abs(drop_scaled - np.log(1 / c_m)) < 2e-3
charge_departure = np.max(np.abs(p_x - 2 * c_x) / p_x)
# First integral of the fast-hole problem, including the field energy
j_integral = -3 * slope + (f_x[-1]**2 - f_x[0]**2) / (2 * coupling)
assert abs(j_example - j_integral) < 1e-4

# Other mobility ratios and another charge, again with Poisson's equation
tests = {}
for r, z in ((0.2, 2), (1.0, 2), (5.0, 2), (1e6, 1)):
    sol = solve_scale(r, z, coupling, c_m)
    tests[(r, z)] = (-sol.p[0] / slope, sol.sol(0.5)[2])
    assert abs(tests[(r, z)][0] / ambipolar_factor(r, z) - 1) < 0.005
    field_rule = (r - 1) / (r + z) * slope / (c_m + 0.5 * slope)
    assert abs(tests[(r, z)][1] - field_rule) < 0.02
assert tests[(0.2, 2)][1] < 0 < tests[(5.0, 2)][1]

# Transient road: slow decay rate of a long wave; no current is prescribed
wave_factors = {}
for r in (0.2, 1.0, 10.0, 1000.0):
    k2 = 1e-4
    matrix = np.array([[-k2 - 4, 2], [4 * r, -r * k2 - 2 * r]])
    slow_rate = -np.max(np.linalg.eigvals(matrix).real)
    wave_factors[r] = slow_rate / k2
    assert abs(wave_factors[r] / ambipolar_factor(r) - 1) < 1e-3

# Wagner integral from the defect equilibrium, against the full flux
wagner = 0.5 * quad(scaled_vacancies, np.log(P_metal), np.log(P_gas))[0]
assert abs(wagner / (-j_example) - 1) < 0.005

# Flux, growth constant and growth time
flux_unit = D_v * c_gas / L_cm
flux_no_field = flux_unit * slope
flux_field = ambipolar_factor(ratio) * flux_no_field
current_no_field = 2 * const.e * (D_h - D_v) * c_gas * slope / L_cm
k_growth = ambipolar_factor(ratio) * D_v * x_gas * slope
time_s = L_cm**2 / (2 * k_growth)


def growth_speed(length_cm):
    return wagner * D_v * c_gas / length_cm / site_density


time_numeric = quad(lambda s: 1 / growth_speed(s), 0, L_cm)[0]
assert abs(time_numeric / time_s - 1) < 1e-3

# Hole binding V'' + h = V', Coulomb energy at the neighbour distance
binding_kT = 2 * bjerrum_nm / cation_distance_nm
K_bind = 12 * np.exp(binding_kT)


def holes_with_binding(n):
    return brentq(lambda p: p - n * (2 + K_bind * p) / (1 + K_bind * p),
                  0, 3 * n, xtol=1e-18, rtol=1e-13)


step = 1e-4 * x_gas
dp_dn = (holes_with_binding(x_gas + step)
         - holes_with_binding(x_gas - step)) / (2 * step)
binding_factor = 1 + dp_dn
a = K_bind * holes_with_binding(x_gas)
closed_form = (6 + 2 * a) * (1 + a) / (2 + 4 * a + a * a)
assert abs(binding_factor - closed_form) < 1e-5
assert 2 < binding_factor < 3
bound_fraction = a / (1 + a)
binding_scale = 1 + (holes_with_binding(x_gas)
                     - holes_with_binding(c_m * x_gas)) / (x_gas * slope)


# Debye-Hueckel free energy density in kT per nm3
def dh_energy(c):
    inverse_length = np.sqrt(4 * np.pi * bjerrum_nm * 6 * c)
    return -inverse_length**3 / (12 * np.pi)


dc = 1e-3 * c_gas_nm3
curvature = (dh_energy(c_gas_nm3 + dc) - 2 * dh_energy(c_gas_nm3)
             + dh_energy(c_gas_nm3 - dc)) / dc**2
dh_change = c_gas_nm3 * curvature
assert abs(dh_change / (-1.5 * bjerrum_nm / debye_gas) - 1) < 1e-4

# Hole degeneracy for a band with the free-electron mass
band_density = 2 * (2 * np.pi * const.m_e * const.k * temperature
                    / const.h**2)**1.5 * 1e-6
filling = 2 * c_gas / band_density
eta = mp.findroot(lambda y: mp.re(-mp.polylog(1.5, -mp.exp(y))) - filling,
                  mp.log(filling))
degeneracy = float(mp.re(mp.polylog(1.5, -mp.exp(eta))
                         / mp.polylog(0.5, -mp.exp(eta))))
degenerate_factor = 1 + 2 * degeneracy
intrinsic = band_density * np.exp(-gap_eV / (2 * kT_V))

# Fields and some further neglected effects
field_metal = kT_V * slope / c_m / L_cm
field_gas = kT_V * slope / L_cm
hop = field_metal * cation_distance_nm * 1e-7 / kT_V
hop_change = np.sinh(hop) / hop - 1
peclet = k_growth / (ambipolar_factor(ratio) * D_v)
gb_ratio = grain_nm / (2 * boundary_width_nm)

print(f"Temperature: {temperature:.0f} K; kT/e: {kT_V:.4f} V")
print(f"Scale thickness: {thickness_nm:.0f} nm")
print(f"Oxygen pressure, gas / metal side: {P_gas:g} / {P_metal:g} Torr")
print(f"Cation site density: {site_density:.1e} cm^-3")
print(f"Vacancy site fraction, gas / metal: {x_gas:.2e} / {x_gas*c_m:.2e}")
print(f"Vacancy conc., gas / metal: {c_gas:.2e} / {c_gas*c_m:.2e} cm^-3")
print(f"Hole concentration at gas side: {2*c_gas:.2e} cm^-3")
print(f"Pressure exponent of vacancy concentration: {exponent:.5f}")
print(f"Vacancy diffusivity D_v: {D_v:.2e} cm2/s")
print(f"Hole mobility: {hole_mobility:.2f} cm2/Vs; D_h: {D_h:.4f} cm2/s")
print(f"D_h/D_v: {ratio:.3e}")
print(f"Ambipolar factor D_eff/D_v: {ambipolar_factor(ratio):.6f}")
print(f"Shortfall from 3, finite hole speed: {3-ambipolar_factor(ratio):.2e}")
print(f"D_eff: {ambipolar_factor(ratio)*D_v:.3e} cm2/s")
print(f"Factor from full Poisson solution: {factor_full:.5f}")
print(f"Drift share of vacancy flux at mid-scale: {drift_share:.4f}")
for (r, z), (factor, field) in tests.items():
    print(f"Poisson test D_h/D_v={r:g}, charge -{z}: factor {factor:.4f},"
          f" mid-scale eEL/kT {field:.4f}")
for r, factor in wave_factors.items():
    print(f"Long-wave decay test D_h/D_v={r:g}: factor {factor:.4f}")
print(f"Wagner integral / (D_v c_gas/L): {wagner:.5f}")
print(f"Full Poisson flux / (D_v c_gas/L): {-j_example:.5f}")
print(f"Neutral-model field at metal side: {field_metal*1e-6:.3e} MV/cm")
print(f"Neutral-model field at gas side: {field_gas*1e-6:.3e} MV/cm")
print(f"Potential drop, metal minus gas: {kT_V*np.log(1/c_m):.4f} V")
print(f"Inward vacancy flux without field: {flux_no_field:.3e} cm^-2 s^-1")
print(f"Inward vacancy flux with field: {flux_field:.3e} cm^-2 s^-1")
print(f"Current size if field were absent: {current_no_field:.3e} A/cm2")
print(f"Growth constant k in L^2=2kt: {k_growth:.3e} cm2/s")
print(f"Time to grow the scale: {time_s/3600:.2f} h")
print(f"Relative permittivity: {eps_r:.1f}; Bjerrum length:"
      f" {bjerrum_nm:.3f} nm")
print(f"Debye length, gas / metal: {debye_gas:.2f} / {debye_metal:.2f} nm")
print(f"Largest |p-2c|/p in full solution: {charge_departure:.3e}")
print(f"Cation neighbour distance: {cation_distance_nm:.2f} nm")
print(f"Estimated hole binding energy: {binding_kT*kT_V:.3f} eV")
print(f"Vacancies with a bound hole, gas side: {100*bound_fraction:.1f} %")
print(f"Factor with hole binding, gas side: {binding_factor:.3f}")
print(f"Factor with hole binding, whole scale: {binding_scale:.3f}")
print(f"Debye-Hueckel change of factor, gas side: {dh_change:.3f}")
print(f"Factor with band-hole degeneracy, gas side: {degenerate_factor:.4f}")
print(f"Intrinsic carriers for {gap_eV:.1f} eV gap: {intrinsic:.2e} cm^-3")
print(f"Nonlinear hopping, relative change: {hop_change:.2e}")
print(f"Boundary speed times L/D_eff: {peclet:.2e}")
print(f"Grain size / boundary width: {grain_nm:.0f} /"
      f" {boundary_width_nm:.0f} nm")
print(f"D_boundary/D_lattice for equal fluxes: {gb_ratio:.0f}")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 1273 K; kT/e: 0.1097 V
Scale thickness: 2000 nm
Oxygen pressure, gas / metal side: 0.1 / 1e-07 Torr
Cation site density: 5.0e+22 cm^-3
Vacancy site fraction, gas / metal: 1.00e-05 / 1.00e-06
Vacancy conc., gas / metal: 5.00e+17 / 5.00e+16 cm^-3
Hole concentration at gas side: 1.00e+18 cm^-3
Pressure exponent of vacancy concentration: 0.16667
Vacancy diffusivity D_v: 1.00e-08 cm2/s
Hole mobility: 0.30 cm2/Vs; D_h: 0.0329 cm2/s
D_h/D_v: 3.291e+06
Ambipolar factor D_eff/D_v: 2.999998
Shortfall from 3, finite hole speed: 1.82e-06
D_eff: 3.000e-08 cm2/s
Factor from full Poisson solution: 3.00142
Drift share of vacancy flux at mid-scale: 0.6667
Poisson test D_h/D_v=0.2, charge -2: factor 0.2727, mid-scale eEL/kT -0.5951
Poisson test D_h/D_v=1, charge -2: factor 1.0000, mid-scale eEL/kT 0.0000
Poisson test D_h/D_v=5, charge -2: factor 2.1432, mid-scale eEL/kT 0.9354
Poisson test D_h/D_v=1e+06, charge -1: factor 2.0013, mid-scale eEL/kT 1.6386
Long-wave decay test D_h/D_v=0.2: factor 0.2727
Long-wave decay test D_h/D_v=1: factor 1.0000
Long-wave decay test D_h/D_v=10: factor 2.5000
Long-wave decay test D_h/D_v=1000: factor 2.9939
Wagner integral / (D_v c_gas/L): 2.70000
Full Poisson flux / (D_v c_gas/L): 2.70128
Neutral-model field at metal side: 4.936e-03 MV/cm
Neutral-model field at gas side: 4.936e-04 MV/cm
Potential drop, metal minus gas: 0.2526 V
Inward vacancy flux without field: 2.250e+13 cm^-2 s^-1
Inward vacancy flux with field: 6.750e+13 cm^-2 s^-1
Current size if field were absent: 2.373e+01 A/cm2
Growth constant k in L^2=2kt: 2.700e-13 cm2/s
Time to grow the scale: 20.58 h
Relative permittivity: 12.0; Bjerrum length: 1.094 nm
Debye length, gas / metal: 4.92 / 15.57 nm
Largest |p-2c|/p in full solution: 8.484e-03
Cation neighbour distance: 0.30 nm
Estimated hole binding energy: 0.800 eV
Vacancies with a bound hole, gas side: 23.7 %
Factor with hole binding, gas side: 2.599
Factor with hole binding, whole scale: 2.740
Debye-Hueckel change of factor, gas side: -0.333
Factor with band-hole degeneracy, gas side: 3.0032
Intrinsic carriers for 3.5 eV gap: 2.59e+13 cm^-3
Nonlinear hopping, relative change: 3.04e-07
Boundary speed times L/D_eff: 9.00e-06
Grain size / boundary width: 1000 / 1 nm
D_boundary/D_lattice for equal fluxes: 500
ALL CHECKS PASSED
```
